Give a d shell U = 5 eV and J = 1 eV, fill all five spin-up orbitals and put one spin-down electron in xy. This is high-spin d6. The Dudarev correction with U − J = 4 eV places the four empty spin-down orbitals at +2.000 eV. The Liechtenstein correction with the same U and J, and with the Slater-integral ratio F4/F2 set to 5/8, places z² at +1.484 eV and x²−y² at +2.861 eV, a splitting of 1.377 eV. The correction energy is nevertheless exactly zero in both schemes. Equal U − J has produced equal energies and unequal potentials, so the idea that the two schemes are the same once U − J is matched cannot be right.

**The two functionals**

The setting is one d shell, collinear spins and five real orbitals Y_a, with algebra in atomic units. The occupation matrices are n^σ_ab = ⟨c†_aσ c_bσ⟩, with n = n↑ + n↓, N_σ = Tr n^σ and N = N↑ + N↓. Only the +U terms are compared, at given n^σ. Repeated orbital indices are summed in the two bilinear forms

H(x,y) = Σ (ab|cd) x_ab y_cd, X(x,y) = Σ (ab|cd) x_ad y_cb,

where (ab|cd) is the interaction between the densities φ_aφ_b and φ_cφ_d. The Liechtenstein functional (L) is the Hartree–Fock energy of the shell minus the fully-localized-limit double counting:

E_L = E_int − E_dc

E_int = ½ H(n,n) − ½ Σ_σ X(n^σ,n^σ)

E_dc = ½ U N(N−1) − ½ J Σ_σ N_σ(N_σ−1)

The Dudarev functional (D) is

E_D = ½ (U−J) Σ_σ Tr(n^σ − n^σ n^σ).

The potential is V^σ_ab = ∂E/∂n^σ_ab. Because (ab|cd) = (cd|ab), the two factors of n in each quadratic term contribute equally and cancel the ½. With ∂N_σ/∂n^σ_ab = δ_ab,

V^σ_L,ab = Σ (ab|cd) n_cd − Σ (ad|cb) n^σ_cd − δ_ab [U(N−½) − J(N_σ−½)]

V^σ_D,ab = (U−J)(½ δ_ab − n^σ_ba).

**The interaction matrix elements**

All five orbitals share a radial function R(r), normalized as ∫ R² r² dr = 1. The Laplace expansion 1/r₁₂ = Σ_k (r_<^k / r_>^(k+1)) P_k(cos γ) gives

(ab|cd) = Σ_k F^k a_k(ab,cd)

a_k = ∫∫ Y_aY_b(Ω) P_k(cos γ) Y_cY_d(Ω′) dΩ dΩ′

F^k = ∫∫ R²(r) R²(s) (r_<^k / r_>^(k+1)) r² s² dr ds.

In DFT+U the F^k, written F0, F2, F4 below, are screened parameters and only this angular structure is kept. By the addition theorem, a_k = (4π/(2k+1)) ∫ ρ_ab^(k) ρ_cd^(k) dΩ, where ρ_ab^(k) is the angular-momentum-k part of Y_aY_b.

Write Y_a = √(15/8π) q_a with q_a = r·Q_a r, where Q_a is a symmetric traceless 3×3 matrix and Tr Q_aQ_b = δ_ab. The polynomials are q_xy = √2 xy, q_yz = √2 yz, q_xz = √2 xz, q_x²−y² = (x²−y²)/√2 and q_z² = (2z²−x²−y²)/√6. The sphere average ⟨x^(2α) y^(2β) z^(2γ)⟩ = (2α−1)!!(2β−1)!!(2γ−1)!!/(2α+2β+2γ+1)!! gives ⟨(r·Mr)(r·Nr)⟩ = (2/15) Tr MN for traceless symmetric M and N, which confirms the normalization.

The quartic q_aq_b splits as g₄ + r² g₂ + r⁴ g₀ with g_k harmonic of degree k, so only k = 0, 2, 4 occur. Since ∇²(r²g₂) = (6+8) g₂ and ∇²r⁴ = 20 r², its Laplacian is 14 g₂ + 20 r² g₀. Directly, both factors being harmonic, ∇²(q_aq_b) = 2(2Q_a r)·(2Q_b r) = 8 r·S_ab r with S_ab = ½(Q_aQ_b + Q_bQ_a) and Tr S_ab = δ_ab. Calling the traceless part S̃_ab and matching,

g₀ = (2/15) δ_ab, g₂ = (4/7) r·S̃_ab r.

Hence

a₀ = (4π)² (15/8π)² (2/15)² δ_ab δ_cd = δ_ab δ_cd

a₂ = (4π/5)(15/8π)² (16/49)(8π/15) Tr S̃_ab S̃_cd = (24/49) Tr S̃_ab S̃_cd.

Parts of different k are orthogonal, so 4π ∫ Y_aY_bY_cY_d dΩ = a₀ + 5a₂ + 9a₄, and the left side is (225/4)⟨q_aq_bq_cq_d⟩. This fixes a₄.

Only the xy row of U_ab = (aa|bb) and J_ab = (ab|ba) is needed. The degree-8 averages have denominator 945. For b = xy, ⟨4x⁴y⁴⟩ = 36/945, and (225/4) times this is 105/49. For xz, ⟨4x⁴y²z²⟩ = 12/945. For x²−y², ⟨x⁶y² − 2x⁴y⁴ + x²y⁶⟩ = (15−18+15)/945 = 12/945. For z², ⅓⟨x²y²(4z⁴ + x⁴ + y⁴ + 2x²y² − 4x²z² − 4y²z²)⟩ = ⅓(12+15+15+18−12−12)/945 = 12/945. Each of the last three gives 35/49, and the same average serves U and J. Therefore, for b ≠ xy, 441a₄ = 35 − 49 − 5(49a₂) in U and 35 − 5(49a₂) in J.

For U the matrices are S̃ = diag(1,1,−2)/6 for xy and for x²−y², diag(1,−2,1)/6 for xz, and diag(−1,−1,2)/6 for z². Their traces with the xy matrix are 1/6, −1/12 and −1/6, so 49a₂ = 4, −2, −4. For J, Q_xyQ_xz has the single entry ½ at position yz, so S has ¼ at yz and zy, Tr S² = 1/8 and 49a₂ = 3. Q_z² is −1/√6 on the xy plane, so S = −Q_xy/√6 and 49a₂ = 4. Q_xy and Q_x²−y² anticommute, so a₂ = 0. The orbital yz follows from xz by x↔y. In the order xy, yz, z², xz, x²−y²:

U row, 49a₂: 4, −2, −4, −2, 4; 441a₄: 36, −4, 6, −4, −34

J row, 49a₂: 4, 3, 4, 3, 0; 441a₄: 36, 20, 15, 20, 35

where 36 = 105 − 49 − 20. With the Racah parameters A = F0 − 49F4/441, B = F2/49 − 5F4/441, C = 35F4/441, the F2 coefficient fixes the multiple of B and the remaining F4 fixes that of C. For example F0 − 2F2/49 − 4F4/441 = A − 2B + C because −49 + 10 + 35 = −4. In this way

U_xy,m = A+4B+3C, A−2B+C, A−4B+C, A−2B+C, A+4B+C

J_xy,m = A+4B+3C, 3B+C, 4B+C, 3B+C, C

U_xy,m − J_xy,m = 0, A−5B, A−8B, A−5B, A+4B.

**Sum rules, and what D keeps**

The matrices Σ_c (ab|cc) and Σ_c (ac|cb) are unchanged by rotations of the shell, so by Schur's lemma each is a multiple of δ_ab, and the xy row gives the multiple. The U row sums to 5F0, since both anisotropic rows add to zero. The J row sums to F0 + (14/49)F2 + (126/441)F4 = F0 + (2/7)(F2+F4). With

U = F0, J = (F2+F4)/14

these read, for any matrix x,

H(1,x) = 5U Tr x, X(1,x) = (U+4J) Tr x.

Opposite-spin pairs thus interact by U on average, and the four same-spin partners of an orbital by [5U − (U+4J)]/4 = U − J on average. Inverting the Racah definitions gives F4 = 63C/5 and F2 = 49B + 7C, so

U = A + 7C/5, J = 7B/2 + 7C/5, U − J = A − 7B/2.

Replace every pair interaction by its average in the eigenbasis of n^σ. The interaction becomes U N↑N↓ + ½(U−J) Σ_σ (N_σ² − Tr n^σn^σ). Expanding N = N↑ + N↓ turns E_dc into U N↑N↓ + ½(U−J) Σ_σ N_σ(N_σ−1), and the difference is E_D. So D is L with the deviations from the averages dropped, and those deviations do not depend on F0.

**High-spin d6: the energy**

Let n↑ = 1 and n↓ = p with p_ab = c*_a c_b for any normalized orbital c. Then p_ab p_cd = p_ad p_cb, so H(p,p) = X(p,p) and the electron has no self-interaction. The rest follows from the sum rules:

E_int = ½(25U + 2·5U) − ½·5(U+4J) = 15U − 10J

E_dc = ½·U·6·5 − ½·J·(5·4 + 0) = 15U − 10J.

Thus E_L = 0, and E_D = 0 because both matrices are idempotent. For the example, 15×5 − 10×1 = 65 eV. The total-energy correction of integer high-spin d6 cannot tell the schemes apart.

**High-spin d6: the potential**

Put the down electron in xy. The occupation is invariant under the mirrors x→−x, y→−y, z→−z and under x↔y, so V is too. The three mirrors give xy, yz and xz different sign patterns and leave z² and x²−y² even. The exchange x↔y separates these last two and maps xz to yz. V is therefore diagonal with equal xz and yz entries. With N = 6, N↑ = 5, N↓ = 1:

V↑_L,m = 5U + U_xy,m − (U+4J) − 11U/2 + 9J/2 = −½(U−J) + (U_xy,m − U)

V↓_L,m = 5U + U_xy,m − J_xy,m − 11U/2 + J/2 = −½(U−J) + (U_xy,m − J_xy,m).

D gives −½(U−J) for occupied orbitals and +½(U−J) for empty ones. Subtracting, with U = A + 7C/5 and U − J = A − 7B/2, and keeping the order xy, yz, z², xz, x²−y²:

V↑_L − V↑_D = 4B+8C/5, −2B−2C/5, −4B−2C/5, −2B−2C/5, 4B−2C/5

V↓_L − V↓_D = 0, −3B/2, −9B/2, −3B/2, +15B/2.

Both rows sum to zero, as the sum rules require, so the centre of gravity of each spin channel is common to the schemes. The first entry of the spin-up row is (4/49)(F2+F4) = 8J/7. The other nonzero entries are not multiples of J = 7B/2 + 7C/5, which means that J does not fix them unless the ratio ρ = F4/F2 is also given. From F2 = 14J/(1+ρ),

B = (2J/63)(9−5ρ)/(1+ρ), C = (10J/9) ρ/(1+ρ).

At fixed ρ every entry of V_L − V_D is proportional to J and independent of U.

The example uses round model values U = 5 eV and J = 1 eV with the ratio ρ = 5/8, which is a chosen input and not a derived value. A single-Gaussian d shell with bare Coulomb repulsion gives 0.692. Then

F2 = 14/1.625 = 8.6154 eV, F4 = 0.625 × 8.6154 = 5.3846 eV

A = 5 − 5.3846/9 = 4.4017 eV

B = 8.6154/49 − 5 × 5.3846/441 = 0.11477 eV

C = 35 × 5.3846/441 = 0.42735 eV.

The xy rows are U = 6.143, 4.600, 4.370, 4.600, 5.288 eV and J = 6.143, 0.772, 0.886, 0.772, 0.427 eV. For spin up, subtracting U = 5 eV from the U row gives the shifts +1.143, −0.400, −0.630, −0.400, +0.288 eV, so the five levels that D holds at −2 eV lie in L at −0.857, −2.400, −2.630, −2.400, −1.712 eV. The spread, from z² to xy, is 8B + 2C = 8 × 0.11477 + 2 × 0.42735 = 1.773 eV, or 0.0652 hartree. Its origin is visible in the formula: each up electron repels the down xy electron with U_xy,m, while the double counting subtracts only the average U.

For spin down the shifts are 0, −1.5B = −0.172, −4.5B = −0.516 and +7.5B = +0.861 eV, giving −2.000, 1.828, 1.484, 1.828, 2.861 eV. The separation of occupied xy from empty xz is A − 5B = 3.828 eV in L against 4.000 eV in D, about 4% smaller relative to the D value. The empty pair z², x²−y² splits by 12B = 12 × 0.11477 = 1.377 eV, or 0.0506 hartree, which is the opening number. These are diagonal elements of the +U potential. At fixed occupations, each equals the shift of a Kohn–Sham level when the state is that one d orbital and symmetry keeps it so. For a state that mixes several d orbitals or contains ligand character, a single diagonal element does not in general give the shift.

Retuning the Dudarev parameter cannot repair this. V_D is a multiple of ½ − n^T, so orbitals of equal occupation receive equal potentials for any value of the prefactor.

**The general statement**

For a d shell with the Slater interaction, collinear spins and the double counting above, split each n^σ into parts w_k^σ of tensor rank k = 0,…,4. For equal U − J,

E_L − E_D = ½ Σ_σ Σ_(k=1..4) s_k Tr(w_k^σ w_k^σ) + Σ_(k=2,4) h_k Tr(w_k↑ w_k↓)

s₁ = −21B/2, s₂ = 27B/2, s₃ = 9B/2, s₄ = −15B/2, h₂ = 2F2/7, h₄ = 10F4/63,

and the functionals agree for all occupations if and only if F2 = F4 = 0.

*Form of the difference.* A rotation acts as n → R n Rᵀ with R real orthogonal, and the 25 matrices decompose as 2⊗2 = 0⊕1⊕2⊕3⊕4, each rank once. H, X and Tr(xy) are invariant, so Schur's lemma gives H(x,y) = Σ h_k Tr x_k y_k and X(x,y) = Σ χ_k Tr x_k y_k, and different ranks are orthogonal under the trace. The map x → Σ x_ab Y_aY_b annihilates antisymmetric matrices and reaches k = 0, 2, 4, since a₀, a₂, a₄ are nonzero for xy. The 15 symmetric matrices are therefore the ranks 0, 2, 4 with dimensions 1 + 5 + 9, the antisymmetric ones are the ranks 1 and 3, and h₁ = h₃ = 0.

*Rank zero cancels.* Here w₀^σ = (N_σ/5)·1 and Tr(w₀^σ)² = N_σ²/5. The sum rules with x = 1 give h₀ = 5U and χ₀ = U + 4J. The rank-0 part of E_int together with −E_dc is

½UN² − (U+4J) Σ_σ N_σ²/10 − ½UN² + ½UN + ½J Σ_σ N_σ² − ½JN = ½(U−J)N − (U−J) Σ_σ N_σ²/10,

which is the linear term and the rank-0 term of E_D. For k ≥ 1, D contributes −½(U−J) Tr(w_k^σ)², and ½h_k Tr(w_k↑+w_k↓)² supplies one cross term h_k Tr w_k↑w_k↓. What remains has the stated form with s_k = h_k − χ_k + (U−J).

*Even ranks.* Let e be the projector on xy and v a diagonal matrix of pure rank k. Orthogonality of ranks gives H(e,v) = h_k Tr(ev) = h_k v_xy, while by definition H(e,v) = Σ_m U_xy,m v_m, and likewise for X with J_xy,m. The operator L_z² − 2 = (3L_z² − L²)/3 has rank 2 and is diagonal in the real basis, v = (2, −1, −2, −1, 2). The U row gives (8+2+8+2+8)F2/49 + (72+4−12+4−68)F4/441 = 28F2/49 = 2h₂, so h₂ = 2F2/7. The U − J row gives

2(h₂ − χ₂) = −2(A−5B) − 2(A−8B) + 2(A+4B) = −2A + 34B,

and s₂ = −A + 17B + A − 7B/2 = 27B/2. The matrix v = (2, 2, −3, 2, −3) is symmetric, traceless and invariant under the cubic group. A rank-2 tensor is a traceless symmetric 3×3 matrix and has no cubic invariant, so this v has rank 4. The U row gives (8−4+12−4−12)F2/49 + (72−8−18−8+102)F4/441 = 140F4/441 = 2h₄, so h₄ = 10F4/63. The U − J row gives 4(A−5B) − 3(A−8B) − 3(A+4B) = −2A − 8B, and s₄ = −A − 4B + A − 7B/2 = −15B/2.

*Odd ranks.* One electron in a pure state p has E_int = 0, E_dc = 0 and E_D = 0, so Σ_k s_k W_k = 0 with weights W_k = Tr p_k². Take p to be an eigenstate of L_z (the index convention for n only sends m to −m). It is diagonal in m, and the m-diagonal matrix of rank k, obtained from L₊^k by k commutators with L₋, is a polynomial of degree at most k in m. Orthogonality fixes these on m = −2,…,2 as 1, m, m²−2, (−1,2,0,−2,1) and (1,−4,6,−4,1), with squared norms 5, 10, 14, 10, 70. The weight is the squared entry over the squared norm:

|m| = 2: 1/5, 2/5, 2/7, 1/10, 1/70

|m| = 1: 1/5, 1/10, 1/14, 2/5, 8/35.

The two conditions are

(2/5)s₁ + (1/10)s₃ = −(108/28 − 3/28)B = −15B/4

(1/10)s₁ + (2/5)s₃ = −(27/28 − 48/28)B = +3B/4.

Multiplying by 10 gives 4s₁ + s₃ = −75B/2 and s₁ + 4s₃ = 15B/2. Four times the first minus the second is 15s₁ = −315B/2, so s₁ = −21B/2 and s₃ = 9B/2.

*If and only if.* When F2 = F4 = 0, B and both h_k vanish and the difference is zero for every n. Conversely, suppose it is zero for all allowed n. Take n↑ = ½ + εv and n↓ = ½ ± εv with v one of the two even-rank matrices above and ε small enough that the eigenvalues stay in [0,1]. The same-spin terms are equal for both signs, so the two differences differ by 2h_k ε² Tr v². This forces h₂ = h₄ = 0, which is F2 = F4 = 0.

For non-negative F2 and F4, as the defining integrals require, the condition is the same as J = 0. The formal choice F4 = −F2 also has J = 0 but leaves h₂ and h₄ nonzero. The ratio ρ = 9/5 is formal too, since the defining integrals give F4 < F2 < F0. It makes B = 0 and removes all same-spin terms, yet the opposite-spin terms survive. With F0 = F2 = 5 eV and F4 = 9 eV, again U = 5 eV and J = 1 eV, the d6 majority shifts are 8C/5 = 1.143 eV for xy and −2C/5 = −0.286 eV for the other four.

**Where the schemes meet, and where they part**

The difference is a pure quadratic form in the non-spherical parts. If both n^σ are multiples of the unit matrix, as in high-spin d5 or d10, the form and its gradient vanish, so energy and potential agree for any F2 and F4.

In the example s₁,…,s₄ = −1.205, 1.549, 0.516, −0.861 eV and h₂, h₄ = 2.462, 0.855 eV. For d6 the full majority shell has no non-spherical part, so the cross term is zero. The xy projector is symmetric, and its rank-2 part must share its symmetry and so lies along L_z² − 2. Its weights are W₂ = 2²/14 = 2/7 and W₄ = 1 − 1/5 − 2/7 = 18/35. The same-spin term is then ½[(27/2)(2/7)B − (15/2)(18/35)B] = 27B/14 − 27B/14 = 0, a cancellation between ranks and not an absence of terms. The gradient does not cancel. The cross term is linear in w_k↑, so the majority shift matrix is h₂w₂↓ + h₄w₄↓, and its xy element is 2.462 × 2/7 + 0.855 × 18/35 = 1.143 eV, as found above.

The energies can part when the down electron is spread over several orbitals. Spread the down electron evenly over xy, yz and xz. Then n↓ − 1/5 is 1/15 of the cubic matrix, whose squared norm is 30, so Tr w₄² = 30/225 = 2/15 and

E_L − E_D = ½(−15B/2)(2/15) = −B/2 = −0.057 eV.

D gives ½ × 4 × (1 − ⅓) = 1.333 eV, and L gives 1.276 eV. Since both vanish for the pure xy state, these numbers are the +U energy gains for ordering the electron into one orbital, at the mean-field level of these functionals.

Integer occupation does not protect the energy either. Add a second down electron in orbital m to make high-spin d7. For the quadratic form Δ = E_L − E_D with the majority shell full, Δ(e + e_m) = Δ(e) + (V↓_L − V↓_D)_mm + Δ(e_m), and both end terms vanish for pure states. The energy difference is the d6 minority shift: −0.172, −0.516, −0.172 and +0.861 eV for yz, z², xz and x²−y². D assigns zero to all these determinants, while L ranks them.

The result rests on the spherical Slater form, on collinear spins and on the same type of double counting in both schemes. An interaction with only crystal symmetry has more than three parameters and the ranks can then mix, and non-collinear order adds spin-off-diagonal exchange terms. An around-mean-field double counting leaves E_L − E_D unchanged if both schemes adopt it, and changes the energy comparison if only one does. In a self-consistent calculation with hybridized d orbitals the occupations generally respond to the different potentials, and the two schemes are then evaluated at different n. An isolated d6 shell whose orbitals are fixed by symmetry keeps the same n in both. Nothing here decides which scheme is more accurate. The underlying density functional already contains the Hartree energy of a non-spherical d density, and E_dc, which depends on N↑ and N↓ alone, does not remove that part.

The program whose output is printed below tests the Slater tensor against analytic Gaussian integrals, E_int against a determinant expectation value from a configuration-interaction code, the d6 shifts against finite differences of the energies, and the rank formula on random Hermitian occupations.

Numerical output

The program is published apart. Its output:

```
inputs: U = 5.0 eV, J = 1.0 eV, U-J = 4.0 eV, F4/F2 = 0.625
Gaussian d shell F4/F2 = 0.6923 (dimensionless)
F2 = 8.6154 eV, F4 = 5.3846 eV
A = 4.4017 eV, B = 0.11477 eV, C = 0.42735 eV
orbital order: xy yz z2 xz x2-y2
U(xy,m) coeff of F2 x 49:     4    -2    -4    -2     4
J(xy,m) coeff of F2 x 49:     4     3     4     3     0
U(xy,m) coeff of F4 x 441:    36    -4     6    -4   -34
J(xy,m) coeff of F4 x 441:    36    20    15    20    35
U(xy,m) eV:   6.1429   4.5995   4.3700   4.5995   5.2882
J(xy,m) eV:   6.1429   0.7717   0.8864   0.7717   0.4274
d6 xy: E_int = 65.0000 eV, E_L = 0.0000 eV, E_D = 0.0000 eV
V_D up eV:  -2.0000  -2.0000  -2.0000  -2.0000  -2.0000
V_L up eV:  -0.8571  -2.4005  -2.6300  -2.4005  -1.7118
V_L-V_D up eV:   1.1429  -0.4005  -0.6300  -0.4005   0.2882
V_D down eV:  -2.0000   2.0000   2.0000   2.0000   2.0000
V_L down eV:  -2.0000   1.8278   1.4835   1.8278   2.8608
V_L-V_D down eV:   0.0000  -0.1722  -0.5165  -0.1722   0.8608
minority t2g gap: L 3.8278 eV, D 4.0000 eV
minority eg splitting in L: 1.3773 eV = 0.05061 hartree
majority spread in L: 1.7729 eV = 0.06515 hartree
s1..s4 eV:  -1.2051   1.5495   0.5165  -0.8608
h2, h4 eV:   2.4615   0.8547
rank weights k=0..4, xy:   0.2000   0.0000   0.2857   0.0000   0.5143
rank weights k=0..4, |m|=2:   0.2000   0.4000   0.2857   0.1000   0.0143
rank weights k=0..4, |m|=1:   0.2000   0.1000   0.0714   0.4000   0.2286
d6 t2g-averaged: E_L = 1.2759 eV, E_D = 1.3333 eV, diff = -0.0574 eV
d7 E_L-E_D, down xy+(yz,z2,xz,x2-y2) eV:  -0.1722  -0.5165  -0.1722   0.8608
F0=F2=5 eV, F4=9 eV (B=0): V_L-V_D up eV:   1.1429  -0.2857  -0.2857  -0.2857  -0.2857
PASS
```
